# Appendix: Chemical diffusion coefficient of a mixed conductor with trapping

## 1. Premises and notation

The derivation treats an isothermal, one-dimensional sample of Fe-doped SrTiO$_3$ that exchanges oxygen through its surfaces. Concentrations $c$ are amounts per volume, fluxes $j$ are amounts per area and time, and $F$ and $R$ are the Faraday and gas constants. The premises are as follows.

1. The mobile carriers are free oxygen vacancies $\mathrm{V_O^{\bullet\bullet}}$ (concentration $c_v$, relative charge $+2$) and free holes $\mathrm{h^\bullet}$ (concentration $c_h$, relative charge $+1$). Conduction-band electrons are left out, so the hole conductivity is the electronic conductivity.
2. Iron sits on titanium sites, is immobile, and has a uniform total concentration $m$. As Fe$^{3+}$ it is the acceptor $\mathrm{Fe_{Ti}'}$; as Fe$^{4+}$ it is the neutral centre $\mathrm{Fe_{Ti}^{\times}}$, which holds a trapped hole.
3. A vacancy may be trapped in an immobile associate $(\mathrm{Fe_{Ti}'V_O^{\bullet\bullet}})^\bullet$ of concentration $c_a$.
4. Trapping and release are fast enough for local equilibrium at each position.
5. The sample is locally neutral, and the number of lattice sites per volume is fixed.
6. Free carriers are dilute and ideal. Each flux is driven by the gradient of its own electrochemical potential, without cross coefficients.
7. Oxygen enters and leaves at the surfaces as a neutral component; inside, it moves through the vacancies.

The total amounts, free plus trapped, are marked by a star:

$$
c_v^*=c_v+c_a,\qquad c_h^*=c_h+[\mathrm{Fe_{Ti}^{\times}}].
$$

## 2. Neutrality in terms of total amounts

Local neutrality of all charged species reads

$$
2c_v+c_a+c_h=[\mathrm{Fe_{Ti}'}].
$$

Conservation of iron gives $[\mathrm{Fe_{Ti}'}]=m-[\mathrm{Fe_{Ti}^{\times}}]-c_a$. Inserting this and collecting terms yields

$$
2c_v^*+c_h^*=m. \tag{1}
$$

Let $c_O$ be the concentration of oxygen in the crystal. Because the number of oxygen sites is fixed, each added oxygen removes one vacancy, free or trapped. Together with (1) and uniform $m$ this gives

$$
dc_v^*=-dc_O,\qquad dc_h^*=2\,dc_O. \tag{2}
$$

## 3. Chemical potential of neutral oxygen

Let $\mu_v$ denote the chemical potential of the building unit "vacancy minus regular oxide ion", so that it measures the exchange of an occupied site for an empty one. Incorporation of neutral oxygen is

$$
\mathrm{O}+\mathrm{V_O^{\bullet\bullet}}\rightleftharpoons \mathrm{O_O^{\times}}+2\,\mathrm{h^\bullet}.
$$

Its equilibrium condition defines the local oxygen potential in the crystal:

$$
\mu_O=2\mu_h-\mu_v. \tag{3}
$$

With the electric potential $\phi$, the electrochemical potentials are $\tilde\mu_v=\mu_v+2F\phi$ and $\tilde\mu_h=\mu_h+F\phi$. The potential $\phi$ cancels in the combination $2\tilde\mu_h-\tilde\mu_v$, and therefore

$$
2\,\frac{\partial\tilde\mu_h}{\partial x}-\frac{\partial\tilde\mu_v}{\partial x}=\frac{\partial\mu_O}{\partial x}. \tag{4}
$$

## 4. The zero-current condition

Trapping moves carriers between the free and the trapped state and leaves $c_v^*$ and $c_h^*$ unchanged. Since the traps are immobile, the balances of the total amounts contain the free-carrier fluxes alone:

$$
\frac{\partial c_v^*}{\partial t}=-\frac{\partial j_v}{\partial x},\qquad
\frac{\partial c_h^*}{\partial t}=-\frac{\partial j_h}{\partial x}.
$$

Adding twice the first to the second and using (1) with constant $m$ gives

$$
\frac{\partial}{\partial x}\left(2j_v+j_h\right)=0 .
$$

The current density $F(2j_v+j_h)$ is thus the same at all positions. It vanishes at the surfaces, where neutral oxygen is exchanged, and so it vanishes throughout the sample.

## 5. Ambipolar oxygen flux

In terms of the partial conductivities $\sigma_v$ and $\sigma_h$, the two fluxes are

$$
j_v=-\frac{\sigma_v}{4F^2}\frac{\partial\tilde\mu_v}{\partial x},\qquad
j_h=-\frac{\sigma_h}{F^2}\frac{\partial\tilde\mu_h}{\partial x}. \tag{5}
$$

The factor 4 is the square of the vacancy charge number. It ensures that a pure field, $\partial\tilde\mu_v/\partial x=2F\,\partial\phi/\partial x$, produces the current $2Fj_v=-\sigma_v\,\partial\phi/\partial x$.

Zero current, $2j_v+j_h=0$, becomes

$$
\frac{\sigma_v}{2}\frac{\partial\tilde\mu_v}{\partial x}+\sigma_h\frac{\partial\tilde\mu_h}{\partial x}=0. \tag{6}
$$

Equation (4) gives $\partial\tilde\mu_h/\partial x=\tfrac12(\partial\tilde\mu_v/\partial x+\partial\mu_O/\partial x)$. Substitution into (6) leads to

$$
\frac{\partial\tilde\mu_v}{\partial x}=-\frac{\sigma_h}{\sigma_v+\sigma_h}\frac{\partial\mu_O}{\partial x}.
$$

Oxygen moves opposite to the vacancies, $j_O=-j_v$. Hence

$$
j_O=-\frac{\sigma_{\rm amb}}{4F^2}\frac{\partial\mu_O}{\partial x},\qquad
\sigma_{\rm amb}=\frac{\sigma_v\sigma_h}{\sigma_v+\sigma_h}. \tag{7}
$$

At fixed temperature and iron content, the trapping equilibria, iron conservation and neutrality leave one independent composition variable. Taking $c_O$ as this variable, $\partial\mu_O/\partial x=(d\mu_O/dc_O)\,\partial c_O/\partial x$. Comparison with Fick's law $j_O=-D_{\rm chem}\,\partial c_O/\partial x$ gives

$$
D_{\rm chem}=\frac{\sigma_{\rm amb}}{4F^2}\frac{d\mu_O}{dc_O}. \tag{8}
$$

The balance of $c_v^*$, with $dc_v^*=-dc_O$ and $j_v=-j_O$, then becomes the diffusion equation

$$
\frac{\partial c_O}{\partial t}=\frac{\partial}{\partial x}\left(D_{\rm chem}\frac{\partial c_O}{\partial x}\right).
$$

## 6. Thermodynamic factor with trapping

For dilute, ideal free carriers, $d\mu_v=RT\,dc_v/c_v$ and $d\mu_h=RT\,dc_h/c_h$. These relations contain the free concentrations, whereas (2) fixes the changes of the total ones. The link is the differential untrapped fraction of each carrier,

$$
\chi_v=\frac{dc_v}{dc_v^*},\qquad \chi_h=\frac{dc_h}{dc_h^*}, \tag{9}
$$

where both derivatives are taken along the neutral compositions at fixed temperature and iron content. This definition also covers the case in which both traps compete for the same $\mathrm{Fe_{Ti}'}$.

From (2) and (9), $dc_v=-\chi_v\,dc_O$ and $dc_h=2\chi_h\,dc_O$. Inserting these into the differential of (3) gives

$$
\frac{d\mu_O}{dc_O}=RT\left(\frac{2}{c_h}\frac{dc_h}{dc_O}-\frac{1}{c_v}\frac{dc_v}{dc_O}\right)
=RT\left(\frac{\chi_v}{c_v}+\frac{4\chi_h}{c_h}\right). \tag{10}
$$

One factor 2 in the hole term comes from the two holes in (3), the other from the two holes per oxygen in (2). Equations (8) and (10) combine to the result

$$
\boxed{D_{\rm chem}=\frac{RT}{4F^2}\,\frac{\sigma_v\sigma_h}{\sigma_v+\sigma_h}\left(\frac{\chi_v}{c_v}+\frac{4\chi_h}{c_h}\right)} \tag{11}
$$

## 7. Form with carrier diffusivities

Let $D_v$ and $D_h$ be the diffusivities of the free carriers. The Nernst–Einstein relation for dilute carriers reads

$$
\sigma_v=\frac{4F^2c_vD_v}{RT},\qquad \sigma_h=\frac{F^2c_hD_h}{RT}. \tag{12}
$$

With the transference numbers $t_v=\sigma_v/(\sigma_v+\sigma_h)$ and $t_h=\sigma_h/(\sigma_v+\sigma_h)$, the ambipolar conductivity is $\sigma_{\rm amb}=t_h\sigma_v=t_v\sigma_h$. Using the first form in the vacancy term of (11) and the second in the hole term gives

$$
D_{\rm chem}=t_h\chi_vD_v+t_v\chi_hD_h. \tag{13}
$$

Without trapping, free and total amounts coincide, $\chi_v=\chi_h=1$, and

$$
D_{\rm chem}=t_hD_v+t_vD_h .
$$

Each diffusivity is weighted by the transference number of the other carrier.

## 8. Hole trapping by the Fe$^{3+}$/Fe$^{4+}$ couple

Now let the vacancies be untrapped, $c_a=0$ and $\chi_v=1$. The release of a hole, $\mathrm{Fe_{Ti}^{\times}}\rightleftharpoons\mathrm{Fe_{Ti}'}+\mathrm{h^\bullet}$, obeys the mass-action law

$$
K=\frac{[\mathrm{Fe_{Ti}'}]\,c_h}{[\mathrm{Fe_{Ti}^{\times}}]}.
$$

With $[\mathrm{Fe_{Ti}'}]+[\mathrm{Fe_{Ti}^{\times}}]=m$, the fraction $f$ of iron present as Fe$^{4+}$ is

$$
f=\frac{[\mathrm{Fe_{Ti}^{\times}}]}{m}=\frac{c_h}{K+c_h},\qquad c_h=\frac{Kf}{1-f}. \tag{14}
$$

The total hole concentration is $c_h^*=c_h+mc_h/(K+c_h)$. Its derivative is the reciprocal of $\chi_h$:

$$
\frac{1}{\chi_h}=\frac{dc_h^*}{dc_h}=1+\frac{mK}{(K+c_h)^2}=1+\frac{m(1-f)^2}{K}, \tag{15}
$$

where the last step uses $K/(K+c_h)=1-f$. Thus $0<\chi_h<1$. By (13), hole trapping lowers $D_{\rm chem}$ relative to its value for $\chi_h=1$ at the same free concentrations and carrier diffusivities.

The differential fraction differs from the plain ratio $c_h/c_h^*$. Since $c_h^*/c_h-1=m/(K+c_h)$, equation (15) can be written

$$
\frac{1}{\chi_h}-1=(1-f)\left(\frac{c_h^*}{c_h}-1\right). \tag{16}
$$

For $0<f<1$ it follows that $\chi_h>c_h/c_h^*$: as the traps fill, a larger share of each added hole stays free.

## 9. Numerical illustration

Consider a model of Fe-doped SrTiO$_3$ at 800 K with untrapped vacancies. The cubic cell edge is 3.905 Å (compiled room-temperature value, Zhang 2017), and the model keeps this edge at the chosen temperature. The following parameters are assumed:

- iron fraction on titanium sites: 0.001;
- fraction of iron present as Fe$^{4+}$: $f=$ 0.2;
- hole-release constant: $K=$ 5 × 10⁻⁹ mol/cm³;
- diffusivity of free vacancies: $D_v=$ 10⁻⁶ cm²/s;
- diffusivity of free holes: $D_h=$ 0.01 cm²/s.

With one titanium site per cell, the iron concentration is the iron fraction divided by the molar cell volume, $m=$ 2.79 × 10⁻⁵ mol/cm³. Equation (14) gives $c_h=$ 1.25 × 10⁻⁹ mol/cm³. Neutrality gives $c_v=[m(1-f)-c_h]/2=$ 1.12 × 10⁻⁵ mol/cm³.

The conductivities from (12) are $\sigma_v=$ 6.24 × 10⁻⁵ S/cm and $\sigma_h=$ 1.75 × 10⁻⁵ S/cm, so that $t_v=$ 0.781 and $t_h=$ 0.219. Equation (15) gives $\chi_h=$ 2.80 × 10⁻⁴.

The two terms of (13) are then

- vacancy term: $t_hD_v=$ 2.19 × 10⁻⁷ cm²/s;
- hole term: $t_v\chi_hD_h=$ 2.19 × 10⁻⁶ cm²/s.

Their sum is $D_{\rm chem}=$ 2.41 × 10⁻⁶ cm²/s, with the hole term the larger of the two. Setting $\chi_h=1$ at the same free concentrations would give 0.00781 cm²/s, larger by a factor of 3250. Replacing $\chi_h$ by the plain ratio $c_h/c_h^*$ would give 1.97 × 10⁻⁶ cm²/s, which is too low, in accordance with (16).